# Exciton lines at a gap between bands of equal parity: a numerical check

```python
"""Excitons at a gap between two bands of equal parity (Hartree atomic units).
Result under test: np excitons have squared momentum elements proportional to
(n^2-1)/(a^5 n^5); s excitons are dark at photon wave vector q=0 and gain a
strength proportional to q^2/(a^3 n^3) through a symmetric (quadrupole) tensor.
a: exciton radius, mu: reduced mass, eps: dielectric constant,
beta: hole mass / total mass, C and D: couplings to relative wave vector and q.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.spatial.transform import Rotation
from scipy.special import (binom, eval_genlaguerre, gammaln, spherical_jn, zeta)

hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_nm = const.physical_constants["Bohr radius"][0] * 1e9
light_speed = 1 / const.fine_structure


def panels(end, count, order):
    """Composite Gauss-Legendre nodes and weights on [0, end]."""
    t, w = np.polynomial.legendre.leggauss(order)
    h = end / count
    nodes = (np.arange(count)[:, None] + (t + 1) / 2) * h
    return nodes.ravel(), np.tile(w * h / 2, count)


# ---- Band coupling in a low-symmetry 2D crystal with inversion ----
indices = np.array(list(itertools.product(range(-4, 5), repeat=2)))
G = indices @ np.array([[1.0, 0.0], [0.3, 1.2]])
fourier = {(1, 0): -0.30, (0, 1): -0.20, (1, 1): 0.15,
           (2, 0): 0.10, (0, 2): -0.12, (1, -1): 0.08}
potential = np.zeros((len(G), len(G)))
for i, gi in enumerate(indices):
    for j, gj in enumerate(indices):
        d = tuple(int(v) for v in gi - gj)
        minus = (-d[0], -d[1])
        potential[i, j] = fourier.get(d, fourier.get(minus, 0.0))


def crystal(k):
    return eigh(potential + np.diag(np.sum((G + k)**2, axis=1) / 2))


E0, U0 = crystal(np.zeros(2))
parity = np.sum(U0 * U0[::-1], axis=0)
even = np.where(parity > 0.9)[0]
odd = np.where(parity < -0.9)[0]
v_band, c_band, odd_band = even[0], even[1], odd[0]


def bloch(vectors, band):
    """Pick the state continuing the zone-centre band, with smooth sign."""
    overlaps = U0[:, band] @ vectors
    best = np.argmax(abs(overlaps))
    return vectors[:, best] * np.sign(overlaps[best])


px = U0.T @ (G[:, 0, None] * U0)
py = U0.T @ (G[:, 1, None] * U0)
assert abs(px[c_band, v_band]) < 1e-10 and abs(py[c_band, v_band]) < 1e-10
X = np.sum(px[c_band, odd] * py[odd, v_band] / (E0[v_band] - E0[odd]))
Y = np.sum(py[c_band, odd] * px[odd, v_band] / (E0[c_band] - E0[odd]))
beta_test = 0.3
A_xy = X + Y
B_xy = Y - beta_test * A_xy
scale = abs(X) + abs(Y)

sigma, q_test = 1e-3, 1e-3
axis = np.linspace(-2 * sigma, 2 * sigma, 7)
kappas = np.array(list(itertools.product(axis, axis)))
weights = np.exp(-np.sum(kappas**2, axis=1) / (2 * sigma**2))
weights /= weights.sum()


def envelope_sums(q_y):
    """Sums over an even envelope, a p_y envelope, and for an odd band."""
    q = np.array([0.0, q_y])
    s_sum = p_sum = allowed_sum = 0.0
    for kappa, weight in zip(kappas, weights):
        k = kappa - beta_test * q
        valence = bloch(crystal(k)[1], v_band)
        upper = crystal(k + q)[1]
        driven = (G[:, 0] + k[0]) * valence
        element = bloch(upper, c_band) @ driven
        s_sum += weight * element
        p_sum += weight * kappa[1] * element
        allowed_sum += weight * (bloch(upper, odd_band) @ driven)
    return s_sum, p_sum, allowed_sum


s_dark, p_bright, s_allowed = envelope_sums(0.0)
s_quad = envelope_sums(q_test)[0]
mean_square = np.sum(weights * kappas[:, 1]**2)
# Corrections are quadratic in the small wave vectors.
assert abs(s_dark) < 1e-10 and abs(s_allowed) > 1e-2
assert abs(p_bright / mean_square - A_xy) < 2e-3 * scale
assert abs(s_quad / q_test - B_xy) < 2e-3 * scale

# ---- Unique cubic coupling of the Gamma6 x Gamma7 pair ----
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
projector = np.zeros((36, 36), complex)
group_order = 0
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        R = np.eye(3)[list(perm)] * np.array(signs)[:, None]
        if np.linalg.det(R) < 0:
            continue
        quat = Rotation.from_matrix(R).as_quat()
        spin = quat[3] * np.eye(2) - 1j * np.einsum("i,ijk->jk", quat[:3], pauli)
        gamma2 = np.linalg.det(abs(R))
        pair = gamma2 * np.kron(spin, spin.conj())
        projector += np.kron(pair, np.kron(R, R))
        group_order += 1
projector /= group_order
coupling_count = np.trace(projector).real
assert group_order == 24 and abs(coupling_count - 1) < 1e-10
tensor = np.linalg.eigh((projector + projector.conj().T) / 2)[1][:, -1]
tensor = tensor.reshape(4, 3, 3) * np.sqrt(6)
assert np.allclose(tensor, tensor.transpose(0, 2, 1), atol=1e-10)
# The spin singlet and triplet are mixed by the Gamma7 orbital part, so the
# paraexciton is identified as the pair direction without any coupling.
coupled_rank = np.linalg.matrix_rank(tensor.reshape(4, 9), tol=1e-8)
assert coupled_rank == 3


def quadrupole_factor(e, qhat):
    return np.sum(abs(np.einsum("sab,a,b->s", tensor, e, qhat))**2)


rng = np.random.default_rng(4)
for _ in range(8):
    frame = np.linalg.qr(rng.normal(size=(3, 3)))[0]
    e, qhat = frame[:, 0], frame[:, 1]
    p_factor = np.sum(abs(np.einsum("sab,a->sb", tensor, e))**2)
    assert abs(p_factor - 2) < 1e-10
    expected = 1 - 2 * np.sum(e**2 * qhat**2)
    assert abs(quadrupole_factor(e, qhat) - expected) < 1e-10
G_001 = quadrupole_factor(np.array([1., 0, 0]), np.array([0, 0, 1.]))
G_110 = quadrupole_factor(np.array([1., -1, 0]) / np.sqrt(2),
                          np.array([1., 1, 0]) / np.sqrt(2))

# ---- Hydrogenic envelopes by diagonalization ----
m_e = m_h = 0.8
eps, gap, refractive = 8.0, 0.08, 3.0
mu = m_e * m_h / (m_e + m_h)
a = eps / mu
rydberg = mu / (2 * eps**2)


def radial(l, size=45):
    """Energies, u, du/dr and the limit u/r^(l+1) in a Laguerre basis."""
    lam, p, alpha = 0.6 / a, l + 1, 2 * l + 2
    x, w = panels(300.0, 150, 16)
    basis, slope, origin = [], [], []
    for i in range(size):
        norm = np.exp((gammaln(i + 1) - gammaln(i + alpha + 1)) / 2)
        lag = eval_genlaguerre(i, alpha, x)
        dlag = -eval_genlaguerre(i - 1, alpha + 1, x) if i else 0 * x
        damp = norm * np.exp(-x / 2)
        basis.append(np.sqrt(lam) * damp * x**p * lag)
        slope.append(lam**1.5 * damp * (p * x**(p - 1) * lag
                                      + x**p * (dlag - lag / 2)))
        origin.append(norm * binom(i + alpha, i) * lam**(p + 0.5))
    basis, slope = np.array(basis), np.array(slope)
    r, dr = x / lam, w / lam
    v_eff = l * (l + 1) / (2 * mu * r**2) - 1 / (eps * r)
    H = (slope * dr) @ slope.T / (2 * mu) + (basis * dr * v_eff) @ basis.T
    energy, coef = eigh(H)
    return energy, coef.T @ basis, coef.T @ slope, coef.T @ origin, r, dr


Es, us, dus, origin_s, r, dr = radial(0)
Ep, up, dup, origin_p, _, _ = radial(1)
density_s = origin_s**2 / (4 * np.pi)
gradient_p = 3 * origin_p**2 / (4 * np.pi)
for n in range(1, 7):
    assert abs(Es[n - 1] * n**2 / rydberg + 1) < 1e-6
    assert abs(density_s[n - 1] * np.pi * a**3 * n**3 - 1) < 1e-5
    inverse_square = np.sum(dr * us[n - 1]**2 / r**2) * a**2
    assert abs(inverse_square * n**3 / 2 - 1) < 1e-5
    ladder = a * (dus[n - 1] - us[n - 1] / r) + us[n - 1]
    assert abs(np.sum(dr * ladder**2) - (1 - 1 / n**2)) < 1e-5
    if n > 1:
        assert abs(Ep[n - 2] * n**2 / rydberg + 1) < 1e-6
        formula = (n**2 - 1) / (3 * np.pi * a**5 * n**5)
        assert abs(gradient_p[n - 2] / formula - 1) < 1e-5
        overlap = np.sum(dr * ladder * up[n - 2]) / np.sqrt(1 - 1 / n**2)
        assert abs(abs(overlap) - 1) < 1e-5

# ---- Wave-vector sum of p envelopes, lengths in units of a ----
rho, drho = panels(100.0, 400, 16)
k_grid, dk = panels(40.0, 80, 8)
k_all = np.append(k_grid, 40.0)
bessel = spherical_jn(1, k_all[:, None] * rho[None, :])
functions = {2: rho * np.exp(-rho / 2) / (2 * np.sqrt(6)),
             3: 8 * rho * (1 - rho / 6) * np.exp(-rho / 3) / (27 * np.sqrt(6))}
fourier_strength = {}
for n, R_n in functions.items():
    assert abs(np.sum(drho * rho**2 * R_n**2) - 1) < 1e-10
    transform = bessel @ (drho * rho**2 * R_n)
    # The transform falls as k^-5; the last term is the integrated tail.
    integral = np.sum(dk * k_grid**3 * transform[:-1]) + 40.0**4 * transform[-1]
    amplitude = 4 * np.pi * np.sqrt(4 * np.pi / 3) * integral / (2 * np.pi)**3
    fourier_strength[n] = amplitude**2
    assert abs(amplitude**2 * 3 * np.pi * n**5 / (n**2 - 1) - 1) < 2e-4

# ---- Worked example ----
offset, product = 0.02, 0.01
beta = m_h / (m_e + m_h)
X_model, Y_model = -product / (gap + offset), -product / offset
C = X_model + Y_model
D = Y_model - beta * C
omega = {n: gap - rydberg / n**2 for n in range(1, 7)}
q = refractive * omega[1] / light_speed
f_p = {n: 2 / omega[n] * 2 * C**2 * gradient_p[n - 2] for n in range(2, 7)}
f_1s = 2 / omega[1] * D**2 * q**2 * G_001 * density_s[0]
ratio = f_1s / f_p[2]
closed_ratio = 16 * G_001 * (q * a)**2 * (D / C)**2 * omega[2] / omega[1]
assert abs(ratio / closed_ratio - 1) < 1e-5
N = np.arange(2, 20001, dtype=float)
series = np.sum((N**2 - 1) / N**5)
assert abs(series - (zeta(3) - zeta(5))) < 1e-8
mixing = product / (2 * a * offset)**2

print(f"test crystal: A_xy = {A_xy:.5f}, B_xy = {B_xy:.5f}")
print(f"test crystal: direct A_xy = {p_bright / mean_square:.5f}")
print(f"test crystal: direct B_xy = {s_quad / q_test:.5f}")
print(f"test crystal: |s sum| at q=0 = {abs(s_dark):.1e} a.u.")
print(f"same, odd conduction band = {abs(s_allowed):.4f} a.u.")
print(f"number of cubic couplings = {coupling_count:.0f}")
print(f"coupled pair states = {coupled_rank} of 4")
print(f"electron mass = {m_e}, hole mass = {m_h}, mu = {mu:.3f}")
print(f"eps = {eps}, refractive index = {refractive}")
print(f"gap = {gap} hartree = {gap * hartree_ev:.4f} eV")
print(f"exciton radius a = {a:.3f} bohr = {a * bohr_nm:.4f} nm")
print(f"exciton Rydberg = {rydberg:.6f} hartree"
      f" = {1000 * rydberg * hartree_ev:.2f} meV")
print(f"odd band offset = {offset} hartree, product = {product} a.u.")
print(f"X = {X_model:.4f}, Y = {Y_model:.4f}, beta = {beta:.2f}")
print(f"C = {C:.4f}, D = {D:.4f}, D/C = {D / C:.4f}")
print(f"2p mixing estimate P^2/(2a*offset)^2 = {mixing:.4f}")
print(f"1s photon energy = {omega[1]:.6f} hartree"
      f" = {omega[1] * hartree_ev:.4f} eV")
for n in range(2, 7):
    weight = gradient_p[n - 2] * 3 * np.pi * a**5
    print(f"{n}p: energy {omega[n]:.6f} hartree, weight {weight:.6f},"
          f" |P|^2 rel. 2p {gradient_p[n - 2] / gradient_p[0]:.4f},"
          f" f rel. 2p {f_p[n] / f_p[2]:.4f}")
for n in functions:
    print(f"{n}p weight from Fourier sum ="
          f" {fourier_strength[n] * 3 * np.pi:.6f}")
print(f"sum of p weights = {zeta(3) - zeta(5):.6f}")
print(f"2p share of bound p |P|^2 = {(3 / 32) / (zeta(3) - zeta(5)):.4f}")
print(f"photon wave vector q = {q:.6f} 1/bohr, q*a = {q * a:.5f}")
print(f"G for q [001], e [100] = {G_001:.4f}")
print(f"G for q [110], e [1-10] = {abs(G_110):.4f}")
print(f"f_2p/V = {f_p[2]:.4e} 1/bohr^3 = {f_p[2] / bohr_nm**3:.4e} 1/nm^3")
print(f"f_1s/V = {f_1s:.4e} 1/bohr^3 = {f_1s / bohr_nm**3:.4e} 1/nm^3")
print(f"f_1s/f_2p = {ratio:.4e}, inverse = {1 / ratio:.1f}")
print("checks complete")
```

It prints:

```
test crystal: A_xy = -0.20420, B_xy = -0.10055
test crystal: direct A_xy = -0.20424
test crystal: direct B_xy = -0.10057
test crystal: |s sum| at q=0 = 5.2e-17 a.u.
same, odd conduction band = 0.3613 a.u.
number of cubic couplings = 1
coupled pair states = 3 of 4
electron mass = 0.8, hole mass = 0.8, mu = 0.400
eps = 8.0, refractive index = 3.0
gap = 0.08 hartree = 2.1769 eV
exciton radius a = 20.000 bohr = 1.0584 nm
exciton Rydberg = 0.003125 hartree = 85.04 meV
odd band offset = 0.02 hartree, product = 0.01 a.u.
X = -0.1000, Y = -0.5000, beta = 0.50
C = -0.6000, D = -0.2000, D/C = 0.3333
2p mixing estimate P^2/(2a*offset)^2 = 0.0156
1s photon energy = 0.076875 hartree = 2.0919 eV
2p: energy 0.079219 hartree, weight 0.093750, |P|^2 rel. 2p 1.0000, f rel. 2p 1.0000
3p: energy 0.079653 hartree, weight 0.032922, |P|^2 rel. 2p 0.3512, f rel. 2p 0.3493
4p: energy 0.079805 hartree, weight 0.014648, |P|^2 rel. 2p 0.1562, f rel. 2p 0.1551
5p: energy 0.079875 hartree, weight 0.007680, |P|^2 rel. 2p 0.0819, f rel. 2p 0.0812
6p: energy 0.079913 hartree, weight 0.004501, |P|^2 rel. 2p 0.0480, f rel. 2p 0.0476
2p weight from Fourier sum = 0.093749
3p weight from Fourier sum = 0.032921
sum of p weights = 0.165129
2p share of bound p |P|^2 = 0.5677
photon wave vector q = 0.001683 1/bohr, q*a = 0.03366
G for q [001], e [100] = 1.0000
G for q [110], e [1-10] = 0.0000
f_2p/V = 5.6505e-08 1/bohr^3 = 3.8131e-04 1/nm^3
f_1s/V = 1.1728e-10 1/bohr^3 = 7.9142e-07 1/nm^3
f_1s/f_2p = 2.0755e-03, inverse = 481.8
checks complete
```
